\section*{A 90 degree phase difference from one total internal reflection}

\section*{Problem}

A plane wave travels in a transparent medium of refractive index $n_1$ and meets a flat, bare boundary with a transparent medium of lower index $n_2$. Both media are isotropic, non-magnetic and thick enough to be treated as half-spaces. Write $N=n_1/n_2>1$, and let $\theta$ be the angle of incidence, measured from the normal. The reflection is total: $\sin\theta>1/N$.

\begin{enumerate}
\item[(a)] Find the phase difference $\delta$ that the reflection produces between the p and s components.
\item[(b)] Show that $\delta=90^\circ$ can be reached only if $N\ge 1+\sqrt2$, and that this condition is also sufficient.
\item[(c)] Find the required angle at the threshold, and the required angles above it.
\item[(d)] An InP prism in air is to turn linear light of vacuum wavelength 1550 nm into circular light by one total reflection. Take $n_1=3.2$ and $n_2=1$. Find the possible angles, choose one, and judge which neglected effects matter.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The phase difference}

Let the boundary be the plane $z=0$, with the dense medium at $z<0$, and let $xz$ be the plane of incidence. Fields vary in time as $e^{-i\omega t}$. With $k_1=n_1\omega/c_0$, where $c_0$ is the speed of light in vacuum, the incident wave varies as $\exp[ik_1(x\sin\theta+z\cos\theta)]$. The component of the wave vector along $x$ is the same on both sides, because the boundary conditions must hold at every $x$. In the outer medium the wave number is $k_1/N$, so the normal component obeys
\begin{equation}
k_{2z}^2=\frac{k_1^2}{N^2}-k_1^2\sin^2\theta=-k_1^2K^2,
\qquad K=\sqrt{\sin^2\theta-\frac1{N^2}} .
\end{equation}
We take $k_{2z}=+ik_1K$, so that the outer field falls off as $e^{-k_1Kz}$. The other sign would give a field that grows without limit. We also write $c=\cos\theta$.

For s polarization the electric field is along $y$. Tangential $E_y$ is continuous. Since $\nabla\times\mathbf E=i\omega\mu_0\mathbf H$ gives $H_x\propto\partial_zE_y$ with the same factor on both sides, $\partial_zE_y$ is continuous too. For unit incident amplitude, reflected amplitude $r_s$ and outer amplitude $t_s$,
\begin{equation}
1+r_s=t_s,\qquad c(1-r_s)=iK\,t_s .
\end{equation}
Substituting the first equation into the second gives $c-iK=r_s(c+iK)$.

For p polarization the magnetic field is along $y$. Tangential $H_y$ is continuous. Now $\nabla\times\mathbf H=-i\omega\varepsilon\mathbf E$ gives $E_x\propto\varepsilon^{-1}\partial_zH_y$, and $\varepsilon$ is proportional to the square of the index. Hence
\begin{equation}
1+r_p=t_p,\qquad \frac{c}{n_1^2}(1-r_p)=\frac{iK}{n_2^2}\,t_p .
\end{equation}
Multiplying the last equation by $n_1^2$ replaces $K$ in the s result by $N^2K$. The two coefficients are therefore
\begin{equation}
r_s=\frac{c-iK}{c+iK},\qquad r_p=\frac{c-iN^2K}{c+iN^2K}.
\label{fresnel}
\end{equation}

Each is a complex number divided by its own conjugate, so $|r_s|=|r_p|=1$: all the power returns, and only phases change. The numerator $c-iK$ has phase $-\arctan(K/c)$ and the denominator has the opposite phase, so
\begin{equation}
\arg r_s=-2\arctan\frac Kc,\qquad
\arg r_p=-2\arctan\frac{N^2K}{c}.
\end{equation}
Define $\delta=\arg(r_s/r_p)$. Then
\begin{equation}
\frac\delta2=\arctan\frac{N^2K}{c}-\arctan\frac Kc .
\label{half}
\end{equation}
Both arctangents lie between $0$ and $90^\circ$, and the first is the larger because $N>1$. Thus $0<\delta<180^\circ$ inside the range of total reflection.

Here $r_p$ is a ratio of magnetic amplitudes. Reversing the sign convention for $r_p$ shifts $\delta$ by $180^\circ$, and using $e^{+i\omega t}$ reverses its sign. A value of $90^\circ$ becomes $-90^\circ$ in either case, up to a full turn, so the question of whether p and s are in quadrature has the same answer in all these conventions.

The tangent of a difference, applied to \eqref{half}, gives
\begin{equation}
\tan\frac\delta2=
\frac{(N^2-1)K/c}{1+N^2K^2/c^2}
=\frac{(N^2-1)Kc}{c^2+N^2K^2}.
\end{equation}
The denominator simplifies because $N^2K^2=N^2\sin^2\theta-1$ and $c^2=1-\sin^2\theta$:
\begin{equation}
c^2+N^2K^2=(N^2-1)\sin^2\theta .
\end{equation}
The factor $N^2-1$ cancels, leaving
\begin{equation}
\boxed{\;\tan\frac\delta2=
\frac{\cos\theta\,\sqrt{\sin^2\theta-1/N^2}}{\sin^2\theta}\;}
\label{delta}
\end{equation}

At the critical angle $K=0$ and both coefficients equal $+1$. At grazing incidence $c=0$ and both equal $-1$. The phase difference vanishes at both ends of the range and has a maximum between them. The height of that maximum decides the matter.

\subsection*{(b) The smallest index ratio}

Put $u=1/\sin^2\theta$. Total reflection corresponds to $1<u<N^2$, with grazing incidence at $u=1$ and the critical angle at $u=N^2$. Squaring \eqref{delta} and dividing each factor by $\sin^2\theta$ gives
\begin{equation}
\tan^2\frac\delta2
=\frac{1-\sin^2\theta}{\sin^2\theta}\;
\frac{\sin^2\theta-1/N^2}{\sin^2\theta}
=\frac{(u-1)(N^2-u)}{N^2}.
\label{parabola}
\end{equation}
This is a downward parabola in $u$. Let $m=(N^2+1)/2$ be the midpoint of its zeros and $h=(N^2-1)/2$ half their separation. Then $u-1=h+(u-m)$ and $N^2-u=h-(u-m)$, so
\begin{equation}
\tan^2\frac\delta2=\frac{h^2-(u-m)^2}{N^2}\le\frac{h^2}{N^2}.
\label{square}
\end{equation}
Equality holds at $u=m$. The largest phase difference thus satisfies
\begin{equation}
\tan\frac{\delta_{\max}}2=\frac{N^2-1}{2N},
\qquad \sin^2\theta_{\max}=\frac{2}{N^2+1}.
\label{peak}
\end{equation}

Because $0<\delta<180^\circ$, the condition $\delta=90^\circ$ is the same as $\tan(\delta/2)=1$. By \eqref{square} this requires
\begin{equation}
\frac{N^2-1}{2N}\ge1
\;\Longleftrightarrow\; N^2-2N-1\ge0
\;\Longleftrightarrow\; (N-1)^2\ge2 .
\end{equation}
Since $N>1$, the square root gives
\begin{equation}
\boxed{\;N\ge1+\sqrt2\approx2.414\;}
\end{equation}
Conversely, if this holds, $\delta$ rises continuously from zero at the critical angle to a maximum of at least $90^\circ$, so it takes the value $90^\circ$ somewhere. The condition is necessary and sufficient.

For a weak contrast, $N=1+\eta$ with $\eta\ll1$, equation \eqref{peak} gives $\delta_{\max}\approx2\eta$ in radians. The p and s waves differ at the boundary only through the factor $N^2$ in \eqref{fresnel}, so nearly equal indices leave them nearly in step.

A glass of model index 1.5 in air shows the failing case. Its peak is
\begin{equation}
\delta_{\max}=2\arctan\frac{1.5^2-1}{2\times1.5}=45.24^\circ,
\end{equation}
at $\theta=51.67^\circ$. One bare reflection falls far short, but two at the same angle and in the same plane of incidence give the ratio $(r_s/r_p)^2$ and hence the phase difference $2\delta$. Each then has to supply $45^\circ$, which requires $(N^2-1)/(2N)\ge\tan22.5^\circ=\sqrt2-1$. The positive root of the corresponding quadratic is
\begin{equation}
N=(\sqrt2-1)+\sqrt{1+(\sqrt2-1)^2}\approx1.497,
\end{equation}
so an index of 1.5 just suffices for two reflections.

\subsection*{(c) The required angles}

At the threshold $N^2=(1+\sqrt2)^2=3+2\sqrt2$, and the $90^\circ$ value is reached only at the peak, $u=m$:
\begin{equation}
u=\frac{4+2\sqrt2}{2}=2+\sqrt2,
\qquad
\sin^2\theta=\frac1{2+\sqrt2}=\frac{2-\sqrt2}{2}.
\end{equation}
The last step multiplies numerator and denominator by $2-\sqrt2$. Using $\cos2\theta=1-2\sin^2\theta$,
\begin{equation}
\boxed{\;\cos2\theta=\sqrt2-1,\qquad
\theta=\tfrac12\arccos(\sqrt2-1)\approx32.77^\circ\;}
\end{equation}
The critical angle at this index ratio is $24.47^\circ$, so the reflection is indeed total. As an independent check, the boundary equations were solved numerically and the index ratio was varied until the largest phase difference over all angles was $90^\circ$. The search gave $N=2.414214$ and $\theta=32.765^\circ$.

Above the threshold, set the left side of \eqref{square} equal to one. Then $(u-m)^2=h^2-N^2$, where
\begin{equation}
h^2-N^2=\frac{(N^2-1)^2-4N^2}{4}=\frac{N^4-6N^2+1}{4}.
\end{equation}
Hence
\begin{equation}
\boxed{\;\frac1{\sin^2\theta}=
\frac{N^2+1\pm\sqrt{N^4-6N^2+1}}2\;}
\label{angles}
\end{equation}
Both roots are allowed: their distance from $m$ is less than $h$, so they lie between $1$ and $N^2$. The plus sign gives the smaller angle. The single angle at the threshold splits into two, one on each side of the peak.

For large $N$ the square root is approximately $N^2-3$. The two values of $u$ then approach $N^2-1$ and $2$. The smaller angle stays close to the critical angle, while the larger one tends to $45^\circ$. The second limit can be seen directly from \eqref{delta}: at fixed $\theta$, as $N\to\infty$, $\tan(\delta/2)\to\cot\theta$, so $\delta\to180^\circ-2\theta$. The index drops out, which suggests that the larger angle is the better choice for a device.

\subsection*{(d) An InP prism at 1550 nm}

The photon energy is $0.800$ eV, below the band gap of InP, roughly $1.3$ eV, so band-to-band absorption is absent in this model. The index $3.2$ is a rough value. It exceeds the threshold, and the critical angle is $\arcsin(1/3.2)=18.21^\circ$. From \eqref{peak}, $\tan(\delta_{\max}/2)=9.24/6.4=1.444$, so the peak is $110.58^\circ$, at an incidence of $24.95^\circ$.

With $N^2=10.24$, equation \eqref{angles} becomes
\begin{equation}
\frac1{\sin^2\theta}
=\frac{11.24\pm\sqrt{104.86-61.44+1}}2
=8.952\ \text{or}\ 2.288 .
\end{equation}
The possible angles are
\begin{equation}
\theta=19.53^\circ\quad\text{or}\quad\theta=41.39^\circ .
\end{equation}
The curve between and beyond them is uneven: $\delta$ is $96.3^\circ$ at $20^\circ$ incidence, $107.0^\circ$ at $30^\circ$, $74.9^\circ$ at $50^\circ$ and $37.9^\circ$ at $70^\circ$. It climbs steeply just above the critical angle and descends slowly. These angles belong to the rounded index $3.2$. A tabulated value near $3.165$ moves them to $19.80^\circ$ and $41.28^\circ$, shifts of about $0.3^\circ$ and $0.1^\circ$, so the last digits are not properties of real InP.

At $41.39^\circ$ the separate phases are $\arg r_s=-75.67^\circ$ and $\arg r_p=-165.67^\circ$, which differ by $90^\circ$. Neither phase is special by itself. Linear light at $45^\circ$ to the plane of incidence has p and s parts of equal size. After reflection they still have equal size, because both coefficients have modulus one, and they are in quadrature. The reflected light is circular. Unequal parts would give elliptical light even with $\delta=90^\circ$.

\paragraph{Choice of angle.} The sensitivities follow from $T=\tan^2(\delta/2)=(u-1)(1-u/N^2)$. Since $\delta=2\arctan\sqrt T$, we have $d\delta/dT=1/[\sqrt T(1+T)]$, which is $1/2$ at $T=1$. At fixed angle $\partial T/\partial N=2u(u-1)/N^3$. At fixed index, $\partial T/\partial u=(N^2+1-2u)/N^2$ and $du/d\theta=-2u\cot\theta=-2u\sqrt{u-1}$. Therefore, at a $90^\circ$ point,
\begin{align}
\frac{\partial\delta}{\partial N}&=\frac{u(u-1)}{N^3},\\
\frac{\partial\delta}{\partial\theta}&=
-\frac{u\sqrt{u-1}\,(N^2+1-2u)}{N^2},
\end{align}
with angles in radians. For the larger angle, $u=2.288$ gives $\partial\delta/\partial N=0.090$ and $\partial\delta/\partial\theta=-1.69$. An index error of $0.05$ then shifts $\delta$ by $0.26^\circ$, and an incidence error of $0.1^\circ$ shifts it by $0.17^\circ$.

For the smaller angle, a full calculation with the same two errors gives shifts of up to $7.19^\circ$ and $1.73^\circ$. The linear estimate for the index error is only $6.2^\circ$. The difference arises because $\delta$ is a concave function of $N$ at fixed angle, so lowering the index costs more than the slope predicts. The choice is $41.39^\circ$.

\paragraph{The real prism.} The model treats one reflection, but a prism also has an entrance and an exit face. Suppose that the beam is normal to both. Each uncoated face reflects the fraction $R=(2.2/4.2)^2=0.274$ of the power. Light returned by the exit face retraces its path, meets the boundary again, is partly returned by the entrance face and meets the boundary once more. Each such echo multiplies the amplitude by $Rr^2e^{2i\phi}$, where $r$ is $r_s$ or $r_p$ and $\phi$ is the propagation phase of one passage between the faces. Summing the geometric series gives an output proportional to $r/(1-Rr^2e^{2i\phi})$.

Since $r_p=-ir_s$ at the chosen angle, $r_p^2=-r_s^2$. With $z=Rr_s^2e^{2i\phi}$, the ratio of s to p output is $i(1+z)/(1-z)$. The phase error is the argument of $(1+z)/(1-z)$, which equals that of $(1+z)(1-z^*)=1-R^2+2i\,\mathrm{Im}\,z$. Its largest magnitude, reached when $\mathrm{Im}\,z=\pm R$, is
\begin{equation}
\arctan\frac{2R}{1-R^2}=2\arctan R .
\end{equation}
This is $30.7^\circ$ for uncoated faces and $0.29^\circ$ for coated faces with an assumed reflectance of $0.0025$. Both figures are worst cases of the phase error for fully coherent, overlapping echoes without bulk loss. The echoes can also make the s and p amplitudes unequal. At $z=\pm R$ the phase error vanishes, but the larger amplitude exceeds the smaller by the factor $(1+R)/(1-R)$, which is $1.76$ for uncoated faces and $1.005$ for the coated ones. The output is then elliptical even though p and s are in quadrature. The two defects trade against each other. Since $|1+z|^2+|1-z|^2=2(1+R^2)$ and $\mathrm{Re}[(1+z)(1-z^*)]=1-R^2$, the degree of circularity $|S_3|/S_0$ equals $(1-R^2)/(1+R^2)$ for every $\phi$. This is $0.860$ for uncoated faces, so no choice of path length removes the fault. Among the effects sized here, with the inputs stated, the uncoated faces break the model most severely.

With the inputs assumed here, the next largest is stress birefringence. An assumed index difference of $10^{-6}$ between the p and s directions, over a 5 mm path, adds up to $360^\circ\times10^{-6}\times5\times10^6/1550=1.16^\circ$. The error is proportional to the birefringence. The assumed value corresponds to a stress of only about $0.1$ MPa, and an index difference near $2.6\times10^{-5}$ would already rival the uncoated faces. A cubic crystal is also not exactly isotropic: spatial dispersion gives an intrinsic, direction-dependent birefringence that is not sized here, and the two legs of the path, $97^\circ$ apart, cannot both lie along cube axes. The birefringence of an actual prism therefore has to be measured before a tolerance is promised. An assumed bulk absorption of $1\ \mathrm{cm}^{-1}$ transmits $e^{-0.5}=0.607$ of the power over the same path. If it is equal for p and s, it dims the directly transmitted beam and leaves the polarization of that beam practically unchanged.

Three other effects are small at this angle. Warming by 50 K, with a rough index slope of $2\times10^{-4}$ per kelvin, changes $\delta$ by $+0.05^\circ$. An assumed oxide film 2 nm thick, of index 1.6, changes it by $-0.13^\circ$. The amplitude of the field in air falls by a factor $e$ over $132$ nm, so a solid of index 1.5 held 500 nm away has little effect. It shifts the s and p phases by less than $0.01^\circ$ each, and because these two shifts happen to be nearly equal here, $\delta$ changes by only $-0.0006^\circ$. Contact would be a different matter, because it would replace the air and change $N$.

\paragraph{Why the boundary must be bare.} A thicker film of high index can defeat the threshold. For the model glass at $60^\circ$ incidence, the bare boundary gives $40.46^\circ$. At 1550 nm, a lossless film of index 2.3 and thickness 53.4 nm raises this to $90^\circ$, although the glass-to-air ratio is still 1.5. The film has two boundaries and a propagation phase between them, so equation \eqref{delta} no longer applies. The limit $1+\sqrt2$ belongs to a single bare interface. Most of the computed values quoted in this solution appear in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Threshold index ratio, by search: 2.414214
Threshold angle, by search: 32.765 deg
Critical angle at threshold: 24.470 deg
InP index, rough input: 3.2
Wavelength: 1550 nm
Photon energy: 0.800 eV; rough InP gap: 1.3 eV
InP critical angle: 18.21 deg
InP peak phase difference: 110.58 deg at 24.95 deg
InP values of 1/sin^2: 8.9523, 2.2877
InP quadrature angles: 19.53 deg and 41.39 deg
At larger angle, arg r_s: -75.67 deg
At larger angle, arg r_p: -165.67 deg
Circularity |S3|/S0 for equal p and s input: 1.000000
InP delta at 20 deg incidence: 96.31 deg
InP delta at 30 deg incidence: 107.03 deg
InP delta at 50 deg incidence: 74.91 deg
InP delta at 70 deg incidence: 37.89 deg
Assumed index error: 0.05
Its largest phase error, smaller angle: 7.19 deg
Its largest phase error, larger angle: 0.26 deg
Assumed incidence error: 0.1 deg
Its largest phase error, smaller angle: 1.73 deg
Its largest phase error, larger angle: 0.17 deg
All remaining InP effects are for the larger angle
Assumed warming: 50 K; dn/dT: 2e-04 per K
Phase shift from warming: +0.051 deg
Assumed oxide: 2 nm, index 1.6
Phase shift from oxide: -0.129 deg
Amplitude decay length in air: 132.3 nm
Assumed nearby solid: index 1.5, gap 500 nm
Phase shift from nearby solid: -0.0006 deg
Assumed prism path: 5 mm
Assumed stress birefringence: 1e-06
Largest phase error from stress: 1.16 deg
Assumed bulk absorption: 1 per cm
Bulk power transmission: 0.607
Uncoated face reflectance: 0.2744
Largest echo phase error, uncoated: 30.69 deg
Assumed coated face reflectance: 0.0025
Largest echo phase error, coated: 0.29 deg
Model glass index: 1.5
Glass peak phase difference: 45.24 deg at 51.67 deg
Film on glass: index 2.3, incidence 60 deg
Bare glass delta at that incidence: 40.46 deg
Film thickness giving 90 deg on glass: 53.37 nm
\end{verbatim}
